**Linear mixing with complex eigenvalues: stability bound and a two-level SCF model**

The program tests the local convergence condition $0<\alpha<\min_i 2\,\mathrm{Re}\,\lambda_i/|\lambda_i|^2$, where $\alpha$ is the mixing parameter and $\lambda_i$ are the eigenvalues of $PJ$, with preconditioner $P$ and Jacobian $J=I-F'(n_*)$ of the SCF map $F$ at its fixed point $n_*$. For 40 random matrices it asserts that high powers of the iteration matrix decay just below the bound and grow just above it; in 14 of them a complex eigenvalue sets the limit. It also asserts that the spectrum of $PJ$ is real and positive on random cases where $P$ commutes with the positive definite kernel, or where $J$ is symmetric positive definite. In the two-level model, $J$ is compared with finite differences, the window of complex pairs with direct eigenvalues, and the best $\alpha$ with numerical minimization. The positive definite $P=[[1,-2],[-2,16]]$ gives $\lambda=9.1\pm8.763i$ and the bound 0.1140, and the nonlinear iteration decays at 0.97 and grows at 1.03 times this value with the predicted factors. At the best $\alpha$ it needs 46 steps, against 78 without a preconditioner, for the same error reduction. A second positive definite matrix, $[[1,-3],[-3,9.1]]$, gives a pair with negative real part, and the spectral radius exceeds one for all 200 values of $\alpha$ tried between $10^{-4}$ and $10^{2}$.

## Numerical check

```python
"""Stability bound of preconditioned linear mixing with complex eigenvalues.

Result under test: n_new = n + alpha P (F(n) - n) converges locally when
0 < alpha < min 2 Re(lambda)/|lambda|^2, lambda = eigenvalues of A = P J,
J = I - F'(n*). A positive definite P can make these eigenvalues complex.
Model: two spin-degenerate levels, reservoir at chemical potential zero,
mean-field potential K n. The energy unit, written U, is the diagonal element
of K, which is half the on-site repulsion between opposite spins.
X = minus the independent-particle response; beta = inverse temperature.
"""
import numpy as np
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)


def mixing_bound(eigenvalues):
    return np.min(2 * eigenvalues.real / np.abs(eigenvalues) ** 2)


def spectral_radius(matrix):
    return np.max(np.abs(np.linalg.eigvals(matrix)))


# General bound against the actual decay or growth of matrix powers.
complex_limits = 0
for trial in range(40):
    G = rng.normal(size=(6, 6))
    M = np.eye(6) + 0.8 * G / np.linalg.norm(G, 2)
    lam = np.linalg.eigvals(M)
    limit = mixing_bound(lam)
    limiting = lam[np.argmin(2 * lam.real / np.abs(lam) ** 2)]
    complex_limits += abs(limiting.imag) > 1e-3
    below = np.linalg.matrix_power(np.eye(6) - 0.98 * limit * M, 4096)
    above = np.linalg.matrix_power(np.eye(6) - 1.02 * limit * M, 4096)
    assert np.linalg.norm(below) < 1e-3
    assert np.linalg.norm(above) > 1e3
assert complex_limits > 0

# Real positive spectrum when positive definite P commutes with K,
# and when J itself is symmetric positive definite.
largest_imaginary = 0.0
for trial in range(40):
    B, C, D = rng.normal(size=(3, 5, 5))
    Xr = B @ B.T + 0.2 * np.eye(5)
    Kr = C @ C.T + 0.2 * np.eye(5)
    Pr = np.linalg.inv(np.eye(5) + Kr)
    commuting = np.linalg.eigvals(Pr @ (np.eye(5) + Xr @ Kr))
    Pg = D @ D.T + 0.2 * np.eye(5)
    symmetric = np.linalg.eigvals(Pg @ (np.eye(5) + Kr))
    for lam in (commuting, symmetric):
        relative = np.max(np.abs(lam.imag)) / np.max(np.abs(lam))
        largest_imaginary = max(largest_imaginary, relative)
        assert np.min(lam.real) > 0
assert largest_imaginary < 1e-8

# Two-level SCF model with a prescribed response at its fixed point.
beta = 20.0
K = np.array([[1.0, 0.8], [0.8, 1.0]])
x = np.array([10.0, 0.5])
occupation = (1 - np.sqrt(np.maximum(0, 1 - 2 * x / beta))) / 2
n_fixed = 2 * occupation
levels = np.log((1 - occupation) / occupation) / beta - K @ n_fixed


def F(n):
    return 2 / (1 + np.exp(beta * (levels + K @ n)))


J = np.eye(2) + np.diag(x) @ K
h = 1e-5
J_numeric = np.zeros((2, 2))
for j in range(2):
    d = np.zeros(2)
    d[j] = h
    J_numeric[:, j] = d / h - (F(n_fixed + d) - F(n_fixed - d)) / (2 * h)
assert np.max(np.abs(F(n_fixed) - n_fixed)) < 1e-13
assert np.max(np.abs(J - J_numeric)) < 1e-5
lam_J = np.sort(np.linalg.eigvals(J))
assert np.isrealobj(lam_J) and lam_J[0] > 1

P = np.array([[1.0, -2.0], [-2.0, 16.0]])
assert np.min(np.linalg.eigvalsh(P)) > 0
A = P @ J
lam_A = np.linalg.eigvals(A)
lam = lam_A[np.argmax(lam_A.imag)]
assert lam.imag > 1
bound = mixing_bound(lam_A)

# Window of r in [[1,-q],[-q,r]] where the discriminant is negative.
q = 2.0
c0 = J[0, 0] + q * (J[0, 1] - J[1, 0])
a12 = J[0, 1] - q * J[1, 1]
coefficients = [J[1, 1] ** 2, -2 * c0 * J[1, 1] + 4 * a12 * J[1, 0],
                c0 ** 2 - 4 * q * a12 * J[0, 0]]
r_low, r_high = np.sort(np.roots(coefficients))


def is_complex(r):
    trial_P = np.array([[1.0, -q], [-q, r]])
    return np.max(np.abs(np.linalg.eigvals(trial_P @ J).imag)) > 1e-6


assert r_low > q ** 2
assert not is_complex(r_low - 1e-4) and is_complex(r_low + 1e-4)
assert is_complex(r_high - 1e-4) and not is_complex(r_high + 1e-4)

# Best mixing parameter, formula against numerical minimization.
alpha_best = lam.real / abs(lam) ** 2
rate_best = lam.imag / abs(lam)
search = minimize_scalar(lambda a: spectral_radius(np.eye(2) - a * A),
                         bounds=(0, bound), method="bounded",
                         options={"xatol": 1e-10})
assert abs(search.x - alpha_best) < 1e-6
assert abs(search.fun - rate_best) < 1e-8
alpha_plain = 2 / (lam_J[0] + lam_J[1])
rate_plain = (lam_J[1] - lam_J[0]) / (lam_J[1] + lam_J[0])
search = minimize_scalar(lambda a: spectral_radius(np.eye(2) - a * J),
                         bounds=(0, 2 / lam_J[1]), method="bounded",
                         options={"xatol": 1e-10})
assert abs(search.x - alpha_plain) < 1e-6
assert abs(search.fun - rate_plain) < 1e-6


def measured_factor(preconditioner, alpha, steps=100):
    """Mean factor per step of |w.e| in the nonlinear iteration."""
    values, vectors = np.linalg.eig((preconditioner @ J).T)
    w = vectors[:, np.argmax(values.imag)]
    n = n_fixed + np.array([1e-8, 0.0])
    start = abs(w @ (n - n_fixed))
    for _ in range(steps):
        n = n + alpha * preconditioner @ (F(n) - n)
    return (abs(w @ (n - n_fixed)) / start) ** (1 / steps)


factors = {}
for scale in (0.97, 1.03):
    predicted = abs(1 - scale * bound * lam)
    measured = measured_factor(P, scale * bound)
    assert abs(measured - predicted) < 2e-5
    assert (measured < 1) == (scale < 1)
    factors[scale] = (predicted, measured)
alpha_guess = 2 / abs(lam)
factor_guess = spectral_radius(np.eye(2) - alpha_guess * A)
assert factor_guess > 1


def steps_to_converge(preconditioner, alpha):
    n = n_fixed + np.array([1e-3, 0.0])
    for step in range(1, 2001):
        n = n + alpha * preconditioner @ (F(n) - n)
        if np.linalg.norm(n - n_fixed) < 1e-10:
            return step
    raise AssertionError("nonlinear iteration did not converge")


steps_P = steps_to_converge(P, alpha_best)
steps_plain = steps_to_converge(np.eye(2), alpha_plain)
assert steps_P < steps_plain

# A positive definite preconditioner for which every positive alpha fails.
P_bad = np.array([[1.0, -3.0], [-3.0, 9.1]])
assert np.min(np.linalg.eigvalsh(P_bad)) > 0
A_bad = P_bad @ J
lam_bad_all = np.linalg.eigvals(A_bad)
lam_bad = lam_bad_all[np.argmax(lam_bad_all.imag)]
assert lam_bad.real < 0 and lam_bad.imag > 0
for alpha in np.logspace(-4, 2, 200):
    assert spectral_radius(np.eye(2) - alpha * A_bad) > 1
alpha_small = 0.01
bad_predicted = abs(1 - alpha_small * lam_bad)
bad_measured = measured_factor(P_bad, alpha_small)
assert bad_measured > 1 and abs(bad_measured - bad_predicted) < 2e-5


def show(label, value, unit="dimensionless"):
    print(f"{label}: {value} [{unit}]")


def rows(matrix):
    return np.array2string(matrix, precision=4).replace("\n", "")


show("random matrices with complex limiting eigenvalue",
     f"{complex_limits} of 40", "count")
show("largest relative imaginary part, real-spectrum tests",
     f"{largest_imaginary:.1e}")
show("inverse temperature beta", f"{beta:.1f}", "1/U")
show("interaction K", rows(K), "U")
show("response diagonal of X", rows(x), "1/U")
show("level energies", rows(levels), "U")
show("fixed-point populations", rows(n_fixed), "electrons")
show("Jacobian J", rows(J))
show("eigenvalues of J", rows(lam_J))
show("determinant of J", f"{np.linalg.det(J):.4f}")
show("preconditioner P", rows(P))
show("eigenvalues of P", rows(np.linalg.eigvalsh(P)))
show("A = P J", rows(A))
show("trace of A", f"{np.trace(A):.4f}")
show("determinant of A", f"{np.linalg.det(A):.4f}")
show("discriminant of A",
     f"{np.trace(A)**2 - 4*np.linalg.det(A):.4f}")
show("complex pair, real part", f"{lam.real:.4f}")
show("complex pair, imaginary part (+/-)", f"{lam.imag:.4f}")
show("complex pair, modulus", f"{abs(lam):.4f}")
show("complex window for q=2, lower r", f"{r_low:.5f}")
show("complex window for q=2, upper r", f"{r_high:.5f}")
show("mixing bound with P", f"{bound:.5f}")
show("wrong guess 2/|lambda|", f"{alpha_guess:.5f}")
show("error factor at wrong guess", f"{factor_guess:.4f}")
show("best alpha with P", f"{alpha_best:.5f}")
show("best error factor with P", f"{rate_best:.4f}")
show("mixing bound without P", f"{2/lam_J[1]:.5f}")
show("best alpha without P", f"{alpha_plain:.5f}")
show("best error factor without P", f"{rate_plain:.4f}")
for scale, (predicted, measured) in factors.items():
    show(f"factor at {scale:.2f} bound, predicted", f"{predicted:.5f}")
    show(f"factor at {scale:.2f} bound, measured", f"{measured:.5f}")
show("steps from error 1e-3 to below 1e-10, with P", steps_P, "steps")
show("same reduction without P", steps_plain, "steps")
show("failing preconditioner", rows(P_bad))
show("its eigenvalues", rows(np.linalg.eigvalsh(P_bad)))
show("failing product P J", rows(A_bad))
show("failing pair, real part", f"{lam_bad.real:.4f}")
show("failing pair, imaginary part (+/-)", f"{lam_bad.imag:.4f}")
show("small alpha tried with failing P", f"{alpha_small:.2f}")
show("its predicted error factor", f"{bad_predicted:.5f}")
show("its measured error factor", f"{bad_measured:.5f}")
print("tests ok")
```

Running it gives:

```
random matrices with complex limiting eigenvalue: 14 of 40 [count]
largest relative imaginary part, real-spectrum tests: 0.0e+00 [dimensionless]
inverse temperature beta: 20.0 [1/U]
interaction K: [[1.  0.8] [0.8 1. ]] [U]
response diagonal of X: [10.   0.5] [1/U]
level energies: [-1.0203 -0.6075] [U]
fixed-point populations: [1.     0.0253] [electrons]
Jacobian J: [[11.   8. ] [ 0.4  1.5]] [dimensionless]
eigenvalues of J: [ 1.1743 11.3257] [dimensionless]
determinant of J: 13.3000 [dimensionless]
preconditioner P: [[ 1. -2.] [-2. 16.]] [dimensionless]
eigenvalues of P: [ 0.7379 16.2621] [dimensionless]
A = P J: [[ 10.2   5. ] [-15.6   8. ]] [dimensionless]
trace of A: 18.2000 [dimensionless]
determinant of A: 159.6000 [dimensionless]
discriminant of A: -307.1600 [dimensionless]
complex pair, real part: 9.1000 [dimensionless]
complex pair, imaginary part (+/-): 8.7630 [dimensionless]
complex pair, modulus: 12.6333 [dimensionless]
complex window for q=2, lower r: 4.00076 [dimensionless]
complex window for q=2, upper r: 27.37702 [dimensionless]
mixing bound with P: 0.11404 [dimensionless]
wrong guess 2/|lambda|: 0.15831 [dimensionless]
error factor at wrong guess: 1.4556 [dimensionless]
best alpha with P: 0.05702 [dimensionless]
best error factor with P: 0.6936 [dimensionless]
mixing bound without P: 0.17659 [dimensionless]
best alpha without P: 0.16000 [dimensionless]
best error factor without P: 0.8121 [dimensionless]
factor at 0.97 bound, predicted: 0.96933 [dimensionless]
factor at 0.97 bound, measured: 0.96933 [dimensionless]
factor at 1.03 bound, predicted: 1.03157 [dimensionless]
factor at 1.03 bound, measured: 1.03157 [dimensionless]
steps from error 1e-3 to below 1e-10, with P: 46 [steps]
same reduction without P: 78 [steps]
failing preconditioner: [[ 1.  -3. ] [-3.   9.1]] [dimensionless]
its eigenvalues: [9.9107e-03 1.0090e+01] [dimensionless]
failing product P J: [[  9.8    3.5 ] [-29.36 -10.35]] [dimensionless]
failing pair, real part: -0.2750 [dimensionless]
failing pair, imaginary part (+/-): 1.1200 [dimensionless]
small alpha tried with failing P: 0.01 [dimensionless]
its predicted error factor: 1.00281 [dimensionless]
its measured error factor: 1.00281 [dimensionless]
tests ok
```
